# Exciton splitting and rotatory strengths of two twisted transition dipoles: test program

```python
"""Exciton splitting and rotatory strengths of two identical coupled dipoles.

Result under test, for states (|eg> +/- |ge>)/sqrt(2):
  energies             E0 +/- V
  rotatory strengths   -/+ (omega0/4) R.(mu1 x mu2)
E0 = hbar*omega0: excitation energy of one chromophore
mu1, mu2: real electric transition dipoles; R = r2 - r1: separation
V: point-dipole coupling; rotatory strength = Im(<0|mu|k>.<k|m|0>)
Positive rotatory strength: left circular light is absorbed more strongly.
"""
import numpy as np
from scipy import constants as const

DEBYE = 1e-21 / const.c                      # C m
ANGSTROM = 1e-10                             # m
BOHR_MAGNETON = const.physical_constants["Bohr magneton"][0]
COULOMB_EV = DEBYE**2 / (4*np.pi*const.epsilon_0*ANGSTROM**3*const.e)
CGS_PER_DMUB = 1e-18 * BOHR_MAGNETON * 1e3 / 1e-40


def dipole_factor(mu1, mu2, sep):
    dist = np.linalg.norm(sep)
    n = sep / dist
    return (mu1 @ mu2 - 3*(mu1 @ n)*(mu2 @ n)) / dist**3


def triple(mu1, mu2, sep):
    return sep @ np.cross(mu1, mu2)


def twisted_pair(mu, dist, angle):
    mu1 = mu*np.array([1.0, 0.0, 0.0])
    mu2 = mu*np.array([np.cos(angle), np.sin(angle), 0.0])
    return mu1, mu2, np.array([0.0, 0.0, dist])


def four_state(mu1, mu2, r1, r2, e0, v):
    """Transition energies and strengths (hbar = 1), lower state first."""
    flip = np.array([[0.0, 1.0], [1.0, 0.0]])
    number = np.diag([0.0, 1.0])
    one = np.eye(2)
    x = [np.kron(flip, one), np.kron(one, flip)]
    h = e0*(np.kron(number, one) + np.kron(one, number)) + v*x[0] @ x[1]
    energy, vec = np.linalg.eigh(h)
    velocity = [1j*(h @ a - a @ h) for a in x]
    strengths = []
    for k in (1, 2):
        electric = sum(m*(vec[:, 0] @ a @ vec[:, k])
                       for m, a in zip((mu1, mu2), x))
        magnetic = sum(0.5*np.cross(r, m)*(vec[:, k] @ b @ vec[:, 0])
                       for r, m, b in zip((r1, r2), (mu1, mu2), velocity))
        strengths.append(np.imag(electric @ magnetic))
    return energy[1:3] - energy[0], np.array(strengths)


def box_states(length):
    """Two lowest states of an electron in a box, on a quadrature grid."""
    s, w = np.polynomial.legendre.leggauss(40)
    s, w = s*length/2, w*length/2
    norm = np.sqrt(2/length)
    ground = norm*np.cos(np.pi*s/length)
    excited = norm*np.sin(2*np.pi*s/length)
    slope = -norm*np.pi/length*np.sin(np.pi*s/length)
    return s, w, ground, excited, slope


# Test: point-dipole coupling against the Coulomb integral (atomic units)
u1 = np.array([1.0, 0.3, 0.5])
u1 /= np.linalg.norm(u1)
u2 = np.array([-0.2, 1.0, 0.7])
u2 /= np.linalg.norm(u2)
pos1 = np.array([1.3, -2.1, 0.4])
pos2 = pos1 + np.array([2.0, 3.0, 9.0])
coupling_errors = []
for length in (0.4, 0.2):
    s, w, ground, excited, slope = box_states(length)
    density = w*ground*excited
    points1 = pos1 + s[:, None]*u1
    points2 = pos2 + s[:, None]*u2
    gap = np.linalg.norm(points1[:, None, :] - points2[None, :, :], axis=2)
    integral = density @ (1/gap) @ density
    x_ge = density @ s
    point = dipole_factor(-x_ge*u1, -x_ge*u2, pos2 - pos1)
    coupling_errors.append(integral/point - 1)
assert abs(coupling_errors[1]) < 2e-3
# the finite-size error must fall as length squared
assert abs(coupling_errors[0]/coupling_errors[1] - 4) < 0.1

# Test: strengths from r x p of box electrons against the triple product
length = 3.0
s, w, ground, excited, slope = box_states(length)
omega_box = 3*np.pi**2/(2*length**2)
x_ge = np.sum(w*ground*s*excited)
electric, magnetic = [], []
for pos, u in ((pos1, u1), (pos2, u2)):
    electric.append(-x_ge*u)
    arm = np.cross(pos + s[:, None]*u, u)
    momentum = -1j*w*excited*slope
    magnetic.append(-0.5*(momentum @ arm))
for sign in (1, -1):
    direct = np.imag((electric[0] + sign*electric[1])
                     @ (magnetic[0] + sign*magnetic[1]))/2
    formula = -sign*omega_box/4*triple(*electric, pos2 - pos1)
    assert abs(direct/formula - 1) < 1e-9

# Worked example: round model parameters
E0, MU, DIST, TWIST, WIDTH = 4.0, 8.0, 10.0, np.radians(60), 0.10
OMEGA = E0*const.e/const.hbar
TO_DMUB = OMEGA*DEBYE*ANGSTROM/BOHR_MAGNETON


def pair_results(angle):
    """Coupling in eV and rotatory strength of the plus state in D muB."""
    mu1, mu2, sep = twisted_pair(MU, DIST, angle)
    v = COULOMB_EV*dipole_factor(mu1, mu2, sep)
    return v, -TO_DMUB*triple(mu1, mu2, sep)/4


mu1, mu2, sep = twisted_pair(MU, DIST, TWIST)
V, R_PLUS = pair_results(TWIST)
R_MINUS = -R_PLUS
T = triple(mu1, mu2, sep)

# Test: four-state model, two origins, both hands, obtuse twist, strong V
for angle in np.radians([60, -60, 120, 30]):
    a, b, d = twisted_pair(MU, DIST, angle)
    v_angle, r_plus = pair_results(angle)
    for v in (v_angle, 20*v_angle):
        damping = 1/np.sqrt(1 + (v/E0)**2)
        for origin in (np.zeros(3), np.array([7.0, -4.0, 11.0])):
            energies, strengths = four_state(a, b, origin, origin + d, E0, v)
            strengths = strengths*TO_DMUB/E0
            lower = np.sign(v)*(-r_plus)
            assert abs(energies[1] - energies[0] - 2*abs(v)) < 1e-11
            assert abs(energies.mean() - np.hypot(E0, v)) < 1e-11
            assert abs(strengths.sum()) < 1e-9*abs(r_plus)
            assert abs(strengths[0]/(lower*damping) - 1) < 1e-9
# Test: the arbitrary sign of mu2 does not alter the lower band
_, original = four_state(mu1, mu2, 0*sep, sep, E0, V)
_, reversed_sign = four_state(mu1, -mu2, 0*sep, sep, E0, -V)
assert np.allclose(original, reversed_sign, rtol=1e-9)
full_energies, full_strengths = four_state(mu1, mu2, 0*sep, sep, E0, V)
full_lower = full_strengths[0]*TO_DMUB/E0

# Test: orientation-averaged absorption of circular light, full phases
wavenumber = OMEGA/const.c*ANGSTROM          # per angstrom
cosines, weights = np.polynomial.legendre.leggauss(16)
g_numeric, g_formula, dipole_strength = {}, {}, {}
for sign, strength in ((1, R_PLUS), (-1, R_MINUS)):
    absorbed = {1: 0.0, -1: 0.0}             # 1: left, -1: right
    for ct, weight in zip(cosines, weights):
        st = np.sqrt(1 - ct**2)
        for phi in 2*np.pi*np.arange(24)/24:
            cp, sp = np.cos(phi), np.sin(phi)
            direction = np.array([st*cp, st*sp, ct])
            e1 = np.array([ct*cp, ct*sp, -st])
            e2 = np.cross(direction, e1)
            phase = np.exp(1j*wavenumber*(direction @ sep))
            for hand in (1, -1):
                pol = (e1 + 1j*hand*e2)/np.sqrt(2)
                amp = (mu1 @ pol + sign*(mu2 @ pol)*phase)/np.sqrt(2)
                absorbed[hand] += weight/48*abs(amp)**2
    total = absorbed[1] + absorbed[-1]
    g_numeric[sign] = 2*(absorbed[1] - absorbed[-1])/total
    dipole_strength[sign] = np.sum((mu1 + sign*mu2)**2)/2
    g_formula[sign] = (4*strength*BOHR_MAGNETON
                       / (const.c*dipole_strength[sign]*DEBYE))
    # corrections are of relative order (wavenumber*distance)^2
    assert abs(g_numeric[sign]/g_formula[sign] - 1) < 1e-3


def overlap_peak(angle, width):
    """Largest summed signal of two Gaussian bands of unit isolated height."""
    v, r_plus = pair_results(angle)
    e = np.linspace(-4*width, 4*width, 4001)
    bands = (np.exp(-(e - v)**2/(2*width**2))
             - np.exp(-(e + v)**2/(2*width**2)))
    return np.max(np.abs(r_plus*bands))


# Test: band cancellation and the best twist angle
angles = np.arange(1, 90, 0.5)
broad = [overlap_peak(np.radians(a), 10*WIDTH) for a in angles]
assert abs(angles[np.argmax(broad)] - 45) < 0.51
actual = [overlap_peak(np.radians(a), WIDTH) for a in angles]
best_angle = angles[np.argmax(actual)]
surviving = overlap_peak(TWIST, WIDTH)/abs(R_PLUS)
surviving_formula = 2*abs(V)/(WIDTH*np.sqrt(np.e))
# next correction is of relative order (V/width)^2/3
assert abs(surviving/surviving_formula - 1) < 0.02

print(f"Excitation energy E0: {E0:.2f} eV")
print(f"Transition dipole mu: {MU:.2f} D")
print(f"Separation R: {DIST:.2f} angstrom")
print(f"Twist angle: {np.degrees(TWIST):.1f} degrees")
print(f"Angular frequency omega0: {OMEGA:.4e} rad/s")
print(f"Conversion of 1 D^2/angstrom^3: {COULOMB_EV:.5f} eV")
print(f"Coupling V: {V:.5f} eV")
print(f"Lower exciton energy: {E0 - abs(V):.5f} eV")
print(f"Upper exciton energy: {E0 + abs(V):.5f} eV")
print(f"Splitting 2|V|: {2*abs(V):.5f} eV")
to_wavenumber = const.e/(const.h*const.c*100)
print(f"Splitting 2|V|: {2*abs(V)*to_wavenumber:.1f} cm^-1")
print(f"Triple product R.(mu1 x mu2): {T:.2f} D^2 angstrom")
print(f"Factor omega0*(1 D)*(1 angstrom)/muB: {TO_DMUB:.5f} (no unit)")
print(f"Rotatory strength, plus (upper): {R_PLUS:.3f} D muB")
print(f"Rotatory strength, minus (lower): {R_MINUS:.3f} D muB")
print(f"Conversion of 1 D muB: {CGS_PER_DMUB:.3f} x 1e-40 cgs")
print(f"Size of either strength: {R_MINUS*CGS_PER_DMUB:.1f} x 1e-40 cgs")
for sign, name in ((1, "plus"), (-1, "minus")):
    print(f"Dipole strength, {name}: {dipole_strength[sign]:.2f} D^2")
    print(f"Dissymmetry g, {name}, formula: {g_formula[sign]:.6f} (no unit)")
    print(f"Dissymmetry g, {name}, averaged light: "
          f"{g_numeric[sign]:.6f} (no unit)")
print(f"Phase k*R between chromophores: {wavenumber*DIST:.5f} rad")
print(f"Four-state splitting: {np.diff(full_energies)[0]:.5f} eV")
print(f"Four-state centre shift: {full_energies.mean() - E0:.2e} eV")
print(f"Four-state lower strength: {full_lower:.3f} D muB")
print(f"Four-state relative change of strength: "
      f"{full_lower/R_MINUS - 1:.2e} (no unit)")
for degrees in (-60, 0, 30, 45, 90, 120):
    v, r_plus = pair_results(np.radians(degrees))
    print(f"Twist {degrees} degrees: V = {v:.5f} eV, "
          f"plus-state strength = {r_plus + 0.0:.3f} D muB")
print(f"Gaussian standard deviation: {WIDTH:.2f} eV")
print(f"Surviving peak fraction, summed bands: {surviving:.4f} (no unit)")
print(f"Surviving peak fraction, formula: {surviving_formula:.4f} (no unit)")
print(f"Twist of largest signal at this width: {best_angle:.1f} degrees")
print(f"Twist of largest signal, ten times broader bands: "
      f"{angles[np.argmax(broad)]:.1f} degrees")
print(f"Coulomb integral / point dipole - 1, box 0.4 bohr: "
      f"{coupling_errors[0]:.2e} (no unit)")
print(f"Coulomb integral / point dipole - 1, box 0.2 bohr: "
      f"{coupling_errors[1]:.2e} (no unit)")
print("tests ok")
```

Printed output:

```
Excitation energy E0: 4.00 eV
Transition dipole mu: 8.00 D
Separation R: 10.00 angstrom
Twist angle: 60.0 degrees
Angular frequency omega0: 6.0771e+15 rad/s
Conversion of 1 D^2/angstrom^3: 0.62415 eV
Coupling V: 0.01997 eV
Lower exciton energy: 3.98003 eV
Upper exciton energy: 4.01997 eV
Splitting 2|V|: 0.03995 eV
Splitting 2|V|: 322.2 cm^-1
Triple product R.(mu1 x mu2): 554.26 D^2 angstrom
Factor omega0*(1 D)*(1 angstrom)/muB: 0.21858 (no unit)
Rotatory strength, plus (upper): -30.287 D muB
Rotatory strength, minus (lower): 30.287 D muB
Conversion of 1 D muB: 92.740 x 1e-40 cgs
Size of either strength: 2808.8 x 1e-40 cgs
Dipole strength, plus: 96.00 D^2
Dissymmetry g, plus, formula: -0.011703 (no unit)
Dissymmetry g, plus, averaged light: -0.011703 (no unit)
Dipole strength, minus: 32.00 D^2
Dissymmetry g, minus, formula: 0.035110 (no unit)
Dissymmetry g, minus, averaged light: 0.035106 (no unit)
Phase k*R between chromophores: 0.02027 rad
Four-state splitting: 0.03995 eV
Four-state centre shift: 4.99e-05 eV
Four-state lower strength: 30.287 D muB
Four-state relative change of strength: -1.25e-05 (no unit)
Twist -60 degrees: V = 0.01997 eV, plus-state strength = 30.287 D muB
Twist 0 degrees: V = 0.03995 eV, plus-state strength = 0.000 D muB
Twist 30 degrees: V = 0.03459 eV, plus-state strength = -17.486 D muB
Twist 45 degrees: V = 0.02825 eV, plus-state strength = -24.729 D muB
Twist 90 degrees: V = 0.00000 eV, plus-state strength = -34.972 D muB
Twist 120 degrees: V = -0.01997 eV, plus-state strength = -30.287 D muB
Gaussian standard deviation: 0.10 eV
Surviving peak fraction, summed bands: 0.2391 (no unit)
Surviving peak fraction, formula: 0.2423 (no unit)
Twist of largest signal at this width: 46.0 degrees
Twist of largest signal, ten times broader bands: 45.0 degrees
Coulomb integral / point dipole - 1, box 0.4 bohr: -3.10e-05 (no unit)
Coulomb integral / point dipole - 1, box 0.2 bohr: -7.73e-06 (no unit)
tests ok
```
